# Double Macroscopic Averaging and the Potential Step at a Junction

## Definitions and conventions

Two crystals meet at a planar interface normal to $z$. Hartree atomic units are used. Let $u(x,y,z)$ be the electrostatic potential energy of an electron and $A$ the area of the lateral cell. The planar average is

$$U(z)=\frac1A\int_A u(x,y,z)\,dx\,dy. \tag{1}$$

Let $\rho(z)$ be the planar-averaged charge density, counted positive for nuclei. The electrostatic potential $\phi$ obeys $\nabla^2\phi=-4\pi\rho_{3D}$, and $u=-\phi$. The lateral second derivatives integrate to zero over a periodic lateral cell, so that

$$U''(z)=4\pi\rho(z). \tag{2}$$

Away from the interface each material is bulk-like:

$$U(z)=p_1(z)\ \ (z<z_L),\qquad U(z)=p_2(z)\ \ (z>z_R), \tag{3}$$

where $p_i$ has period $a_i$ and cell mean $m_i$. Strict periodicity of $p_i$ implies neutral bulk cells and no macroscopic field; slow fields are added later. The macroscopic potential step is

$$\Delta=m_2-m_1. \tag{4}$$

The period $a_i$ is that of the planar average. If atomic layers repeat with a sideways shift, (1) does not see the shift, and $a_i$ can be shorter than the repeat length of the crystal.

The centred box average of width $w$ is

$$(B_wf)(z)=\frac1w\int_{-w/2}^{w/2}f(z+t)\,dt, \tag{5}$$

and the doubly averaged potential is $F=B_{a_1}B_{a_2}U$. The claim to be proved is that $F$ equals $m_1$ and $m_2$ on two flat plateaus. The height of the step is preserved; its shape near the interface is not.

## What one box does

Let $p$ have period $a$. Differentiating $B_ap$ moves the derivative to the ends of the window:

$$\frac{d}{dz}(B_ap)(z)=\frac{p(z+a/2)-p(z-a/2)}{a}=0. \tag{6}$$

The two end points are one period apart, so their values cancel. Thus $B_ap$ is constant, and by (5) the constant is the mean of $p$ over one period.

For a general width, apply (5) to a wave $e^{iGz}$:

$$B_we^{iGz}=\frac{e^{iGz}}{w}\,\frac{e^{iGw/2}-e^{-iGw/2}}{iG}
=e^{iGz}\,\frac{\sin(Gw/2)}{Gw/2}. \tag{7}$$

Harmonic $n$ of a function of period $a$ has $G=2\pi n/a$. Its amplitude is therefore multiplied by

$$S\!\left(\frac{nw}{a}\right),\qquad S(x)=\frac{\sin\pi x}{\pi x},\qquad S(0)=1. \tag{8}$$

The value $S(0)=1$ says that the mean survives for any width. The zeros of $S$ lie at the nonzero integers, so $w=a$, or any whole multiple of $a$, removes every harmonic.

In a junction, the box of width $a_1$ flattens material 1 but leaves the fraction $S(na_1/a_2)$ of harmonic $n$ in material 2. If the first harmonic is present in both materials, a single box can flatten both when $w/a_1$ and $w/a_2$ are both integers, and not otherwise. Such a common multiple exists if $a_1/a_2$ is rational, but it may be much longer than either period. Two boxes avoid this search.

## The combined kernel

Applying the two boxes in succession gives

$$F(z)=\frac{1}{a_1a_2}\int_{-a_1/2}^{a_1/2}\!ds\int_{-a_2/2}^{a_2/2}\!dt\;U(z+s+t). \tag{9}$$

The order of the integrals can be exchanged, so the boxes commute. Put $v=s+t$. For fixed $v$, the allowed $s$ must satisfy $|s|<a_1/2$ and $|v-s|<a_2/2$. They form the overlap of two intervals, of length

$$\ell(v)=\min\!\left(\tfrac{a_1}2,\,v+\tfrac{a_2}2\right)-\max\!\left(-\tfrac{a_1}2,\,v-\tfrac{a_2}2\right), \tag{10}$$

or zero if this is negative. The difference of a minimum and a maximum is the smallest of the four possible differences, which are $a_1$, $a_2$, $(a_1+a_2)/2-v$ and $(a_1+a_2)/2+v$. Hence

$$F(z)=\int K(v)\,U(z+v)\,dv,\qquad
K(v)=\frac{\max\!\left[0,\min\!\left(a_1,a_2,\tfrac{a_1+a_2}{2}-|v|\right)\right]}{a_1a_2}. \tag{11}$$

This is a trapezoid. It is even and nonnegative, and it vanishes for $|v|\ge(a_1+a_2)/2$. Its area is one, because (9) returns $U=1$ unchanged. Its second moment follows from the independent, centred variables $s$ and $t$:

$$\int v^2K\,dv=\langle s^2\rangle+2\langle s\rangle\langle t\rangle+\langle t^2\rangle
=\frac{a_1^2+a_2^2}{12}, \tag{12}$$

since $\langle s\rangle=\langle t\rangle=0$ and a box of width $a$ has $\langle s^2\rangle=a^2/12$.

For equal periods $a_1=a_2=a$ the trapezoid becomes a triangle of half-width $a$. Where the potential is strictly periodic, one box of exactly this width is then enough to flatten both sides; the second one widens the window and has no ripple left to remove.

## Proof of the two plateaus

Take $z<z_L-(a_1+a_2)/2$. Every point $z+v$ reached by the kernel lies to the left of $z_L$, so $U$ may be replaced by $p_1$ in (11). Using the freedom of order and (6),

$$F(z)=B_{a_2}\left(B_{a_1}p_1\right)=B_{a_2}m_1=m_1. \tag{13}$$

The matched box removes the oscillation, and the other box acts on a constant. For $z>z_R+(a_1+a_2)/2$ the same argument with the boxes exchanged gives

$$F(z)=B_{a_1}\left(B_{a_2}p_2\right)=B_{a_1}m_2=m_2. \tag{14}$$

The difference of the plateaus is $\Delta$, as claimed.

The argument also gives a sufficient thickness. In a bulk-like layer of length $L$, it applies where the window fits inside the layer, which leaves a guaranteed plateau of length $L-(a_1+a_2)$. If $L$ is shorter than $a_1+a_2$, no plateau is guaranteed.

In a real junction the departure from bulk decays instead of ending at a point. Write $U=p_1+d$ on the left. Then $F-m_1=\int K(v)d(z+v)\,dv$, and because $K$ is nonnegative with unit area,

$$|F(z)-m_1|\le\max_{|v|\le(a_1+a_2)/2}|d(z+v)|. \tag{15}$$

The same bound holds on the right with $m_2$ and the deviation from $p_2$. The error of the plateau is thus never larger than the largest departure of the potential from bulk within the window. This is an upper bound: in a layer too thin to become bulk-like, it no longer guarantees that $F$ is close to the bulk mean.

What happens between the plateaus is seen most simply for two constants, $U=m_1$ for $z<0$ and $U=m_2$ for $z>0$. Here $U'=\Delta\,\delta(z)$, and since $K$ is even,

$$F'(z)=\Delta\,K(z). \tag{16}$$

A sharp step becomes a ramp of total width $a_1+a_2$, with largest slope $\Delta/\max(a_1,a_2)$. That slope is set by the filter and must not be read as an electric field at the interface.

## The charge that produces the step

Let $\tilde\rho=B_{a_1}B_{a_2}\rho$. Convolution commutes with differentiation, so (2) gives $F''=4\pi\tilde\rho$. On the plateaus $F$ is constant and $\tilde\rho=0$. Choose $z_A$ on the left plateau and $z_B$ on the right one, and integrate by parts:

$$4\pi\int_{z_A}^{z_B}z\tilde\rho\,dz=\Big[zF'\Big]_{z_A}^{z_B}-\int_{z_A}^{z_B}F'\,dz=0-(m_2-m_1). \tag{17}$$

The boundary term vanishes because $F'=0$ at both ends. Therefore

$$\Delta=-4\pi\int_{z_A}^{z_B}z\,\tilde\rho(z)\,dz. \tag{18}$$

The sign is physical: positive charge displaced to the right lowers the energy of an electron on the right. The result does not depend on the origin of $z$, since $4\pi\int\tilde\rho\,dz=[F']=0$.

The unfiltered density gives no such unique number. The same integration by parts yields

$$-4\pi\int_{z_A}^{z_B}z\rho\,dz=U(z_B)-U(z_A)-\Big[zU'\Big]_{z_A}^{z_B}. \tag{19}$$

Even if both cuts are placed at symmetry planes, where $U'=0$, the result is the difference of two local values of $U$. It changes with the choice of symmetry plane, although the charge between the cuts is zero in each case. Filtering removes this ambiguity because $\tilde\rho$ vanishes wherever the cut is made on a plateau.

## An independent formula for a model junction

The plateaus can be predicted without any filter when the charge is a sum of neutral, symmetric atomic planes. Let one plane have density $\rho_0(z)$ and potential energy $v_0(z)$, with $v_0''=4\pi\rho_0$. Having neither net charge nor dipole, it has $v_0\to0$ on both sides. Two integrations by parts give

$$\int z^2v_0''\,dz=\Big[z^2v_0'-2zv_0\Big]_{-\infty}^{\infty}+2\int v_0\,dz=2\int v_0\,dz, \tag{20}$$

where the bracket vanishes for a localized charge. With $Q=\int z^2\rho_0\,dz$ this means $\int v_0\,dz=2\pi Q$. In a stack of period $a$, the integral of all the plane potentials over one cell equals the integral of one plane potential over all $z$. The cell mean is thus

$$\bar m=\frac{2\pi Q}{a}. \tag{21}$$

Electrons spread farther from the plane than the positive charge, so $Q<0$ and the mean energy of an electron inside the stack is negative relative to the vacuum beside it.

Add an interface layer with charge $-q$ centred at $-d/2$ and $+q$ at $+d/2$. Its dipole per area is $p=qd$. The integration by parts used in (17), applied to this localized neutral charge, shows that it changes the potential energy from left to right by $-4\pi p$. With zero energy in the vacuum on the left,

$$m_1=\frac{2\pi Q_1}{a_1},\qquad m_2=\frac{2\pi Q_2}{a_2}-4\pi p,\qquad
\Delta=2\pi\!\left(\frac{Q_2}{a_2}-\frac{Q_1}{a_1}\right)-4\pi p. \tag{22}$$

The division into bulk moments and an interface dipole rests on how the charge was assigned to planes. The total step is fixed by the whole density through (18).

## Worked example

The model has periods $a_1=5$ and $a_2=6$ bohr, with twenty planes on each side. The planes nearest to $z=0$ lie half a period from it. Each plane carries positive charge $\sigma_1=0.10$ or $\sigma_2=0.12$ $e$/bohr$^2$ in a Gaussian of width 0.4 bohr, compensated by electrons in Gaussians of width 1.0 or 1.2 bohr. The interface dipole has $q=0.001$ $e$/bohr$^2$ and $d=2$ bohr; its two charges are Gaussians of width 0.8 bohr.

The second moment of a Gaussian is its squared width, so

$$Q_1=0.10\,(0.16-1.00)=-0.0840\ e,\qquad Q_2=0.12\,(0.16-1.44)=-0.1536\ e.$$

Equation (22) then needs three contributions, in hartree:

$$\frac{2\pi Q_1}{a_1}=-0.10556,\qquad \frac{2\pi Q_2}{a_2}=-0.16085,\qquad -4\pi(0.001)(2)=-0.02513.$$

Their combination is

$$\Delta=-0.16085+0.10556-0.02513=-0.08042\ \text{hartree}=-2.19\ \text{eV}. \tag{23}$$

Integrating (2) numerically and filtering the resulting potential gives plateaus at $-0.1056$ and $-0.1860$ hartree, with the same step. The dipole formula (18) also agrees. The remaining ripple on the plateaus is below $10^{-13}$ hartree, at the level of rounding errors. Further values are in the numerical output.

The raw potential oscillates by 0.296 hartree peak to peak in material 1 and by 0.474 hartree in material 2, several times the step. After the box $a_1$ alone, material 2 still oscillates by 0.087 hartree, slightly more than the magnitude of the step. After the box $a_2$ alone, 0.044 hartree remains in material 1. The first-harmonic factors from (8) are $S(5/6)=0.191$ and $S(6/5)=-0.156$; the minus sign means that the residual first harmonic is inverted. The peak-to-peak ratios, $0.087/0.474=0.18$ and $0.044/0.296=0.15$, differ slightly from these magnitudes because higher harmonics have their own factors.

The raw dipole integral shows the ambiguity in (19). With cuts midway between planes it gives $-0.027$ hartree, and with cuts on planes $-0.206$ hartree. Neither is the step.

The filtered profile departs from its plateaus by more than $10^{-4}$ hartree between $z=-5.91$ and $5.91$ bohr. The kernel reaches 5.5 bohr to each side. The zone is slightly wider than that because the raw potential is not bulk-like right up to $z=0$: the charges of the interface dipole, centred at $\pm1$ bohr with width 0.8 bohr, spread some distance into both materials. The edge of the zone depends on this spread and on the threshold; a narrow dipole of the same moment gives a zone that ends inside the reach of the kernel. The alternative single box, at the common multiple of 30 bohr, needs a window almost three times as long as the 11 bohr of the double filter.

The printed profile is also symmetric about its midpoint: $F(0)=-0.1458$ hartree is the average of the plateaus. This follows from the placement of the planes. Boxes of width $a_1$ centred on the left planes tile the half-line $z<0$, so, away from the outer end of the stack, the left planes contribute

$$B_{a_1}\sum_n v_1\!\left(z+(n+\tfrac12)a_1\right)=\frac1{a_1}\int_z^\infty v_1(y)\,dy, \tag{24}$$

where $v_1$ is the potential energy of one left plane. Since $v_1$ is even, the values of (24) at $z$ and $-z$ add up to $2\pi Q_1/a_1$. The right stack behaves in the same way with $2\pi Q_2/a_2$, and the odd dipole density gives a potential whose values at $\pm z$ add up to $-4\pi p$. The boxes still to be applied are even and preserve these sums, so $F(z)+F(-z)=m_1+m_2$. The symmetry belongs to this model and is not a general property of junctions.

## Slow fields

Suppose that $U$ contains a linear term $Ez$ in addition to a periodic part. Because $K$ is even and has unit area,

$$\int K(v)\,E(z+v)\,dv=Ez. \tag{25}$$

The filter keeps the slope and removes the periodic part. If the two sides become $m_1+E_1z$ and $m_2+E_2z$, the step must be defined by extrapolating both lines to a chosen plane $z_0$:

$$\Delta(z_0)=m_2-m_1+(E_2-E_1)z_0. \tag{26}$$

With equal slopes the choice of plane is immaterial. With unequal slopes, the position of $z_0$ is part of the definition of the step.

A uniform macroscopic charge adds a curved term $cz^2/2$. Expanding $(z+v)^2$ and using (12),

$$\int K(v)\,\frac c2(z+v)^2dv=\frac c2z^2+\frac{c\,(a_1^2+a_2^2)}{24}. \tag{27}$$

The cross term vanishes by symmetry. For $c=0.001$ hartree/bohr$^2$ and the present periods, the shift is $0.001\times61/24=0.0025$ hartree. This curvature is chosen large to make the effect visible: by (2) it means a net charge $c/4\pi\approx5\times10^{20}$ $e$/cm$^3$, far beyond an ordinary depletion layer. For $10^{18}$ ionized dopants per cm$^3$ and a dielectric constant of 12, $c\approx1.6\times10^{-7}$ hartree/bohr$^2$ and the shift is only $4\times10^{-7}$ hartree. If the curvature is the same on both sides, the shift cancels from the step; if it differs, the difference of the shifts remains.

## Boxes of the wrong width

Let the first box have width $a_1(1+\varepsilon)$. In material 1 the factor for harmonic $n$ is

$$S\big(n(1+\varepsilon)\big)=\frac{\sin(\pi n+\pi n\varepsilon)}{\pi n(1+\varepsilon)}
=(-1)^n\frac{\sin(\pi n\varepsilon)}{\pi n(1+\varepsilon)}\approx(-1)^n\varepsilon, \tag{28}$$

for $n|\varepsilon|\ll1$. The leakage is of first order in the width error. The second box multiplies it by $S(na_2/a_1)$. For equal periods, with both boxes wrong by the same $\varepsilon$, the two factors multiply to $\varepsilon^2$; this is a use for the second box even when one would suffice.

In the example, a box of 5.10 bohr instead of 5 bohr has $\varepsilon=0.02$. Alone it leaves the fraction $-0.0196$ of the first harmonic in material 1. Together with the box $a_2$ it leaves $(-0.0196)(-0.156)=0.0031$. The resulting ripple is 0.0009 hartree peak to peak, about 1% of the magnitude of the step. Its average over one true period still gives $m_1$, because $S(0)=1$.

The same estimate applies to a numerical grid. If the width is rounded to the nearest whole number of grid intervals $h$, the width error is at most $h/2$, so $|\varepsilon|\le h/(2a_1)$. A box centred on a grid point, with both ends on grid points, needs an even number of intervals; both bounds are then twice as large. These widths refer to the trapezoidal rule, with half weight at the two end points; an equal-weight mean over $N$ grid points acts as a box of width $Nh$, one interval more than the distance between its end points. Strain acts similarly: the box must match the period of the strained layer in the junction, not that of the relaxed crystal.

## From the potential step to a band offset

The step $\Delta$ aligns two reference levels; it is not yet a band offset. Let $e_i$ be the valence-band edge of material $i$, measured from the mean electrostatic energy in its own bulk calculation. In the junction, and away from the interface, the edges lie at $m_1+e_1$ and $m_2+e_2$. Their difference is

$$\Delta E_v=(m_2+e_2)-(m_1+e_1)=(e_2-e_1)+\Delta. \tag{29}$$

The arbitrary zero of each bulk calculation cancels inside $e_i$. This requires the bulk cell to have the same strain as the layer in the junction, and its electrostatic potential to be constructed in the same way. Otherwise the two means being identified are not the same quantity. Equation (29) also assumes flat plateaus; with macroscopic fields, $\Delta$ is replaced by $\Delta(z_0)$ from (26), and the offset refers to the plane $z_0$.

The filter therefore settles one part of the problem: it extracts the difference of mean potentials from a given density. It does not correct errors in that density or in the band edges $e_i$, which depend on the electronic-structure method used.

## Calculated quantities

```
periods a1, a2: 5.0, 6.0 bohr
planes per side: 20
sigma1, sigma2: 0.10, 0.12 e/bohr^2
width of positive charge: 0.4 bohr
electron widths 1, 2: 1.0, 1.2 bohr
interface charge: 0.001 e/bohr^2
interface separation, width: 2.0, 0.8 bohr
grid spacing: 0.01 bohr
second moments Q1, Q2: -0.0840, -0.1536 e
raw peak-to-peak, material 1: 0.29575 hartree
raw peak-to-peak, material 2: 0.47400 hartree
box a1 only, left in 2: 0.08691 hartree
box a2 only, left in 1: 0.04431 hartree
first-harmonic factor, box a1 in 2: 0.1910
first-harmonic factor, box a2 in 1: -0.1559
both boxes, ripple in 1: 8.1e-15 hartree
both boxes, ripple in 2: 5.4e-14 hartree
plateau m1: -0.105558 hartree
plateau m2: -0.185982 hartree
step from filter: -0.080425 hartree = -2.1885 eV
moment mean, material 1: -0.105558 hartree
moment mean, material 2, no dipole: -0.160850 hartree
interface dipole part: -0.025133 hartree
step from moments: -0.080425 hartree
step from filtered dipole: -0.080425 hartree
raw dipole, cut between planes: -0.0273 hartree
raw dipole, cut on planes: -0.2056 hartree
full window of both boxes: 11.0 bohr
common-multiple single box: 30.0 bohr
smearing threshold: 1e-04 hartree
smeared zone: -5.91 to 5.91 bohr
z=-10 bohr: U=-0.00504, F=-0.10556 hartree
z=-5 bohr: U=-0.00504, F=-0.10601 hartree
z=0 bohr: U=-0.01871, F=-0.14577 hartree
z=5 bohr: U=-0.06121, F=-0.18553 hartree
z=10 bohr: U=-0.22897, F=-0.18598 hartree
test curvature c: 0.001 hartree/bohr^2
curvature shift: 0.002542 hartree
too-wide box: 5.10 bohr, error 2 percent
first-harmonic leak, that box alone: -0.01959
first-harmonic leak, with box a2: 0.00306
ripple left in 1: 0.000868 hartree
```
